# Why dropping cumulants creates false intruders in NEVPT2: a program that tests the result

```python
"""
Result under test: in NEVPT2 the matrix K + eps_r S of the class 'one active
electron -> virtual r' is positive with exact densities, but loses definiteness
when the four-particle cumulant is dropped, the error being divided by the
small eigenvalues s of the metric S.  Dropping the three-particle cumulant too
damages S itself.
X_abc = a_(a,alpha) E_bc ; S = <X+ X> ; K = <X+ [H, X]> ; H = active Hamiltonian.
gamma_k = k-particle density, lambda_k = its cumulant, eps_r = virtual energy.
Example: N2, CASSCF(6,6)/6-31G.  Energies in hartree (Eh).
"""
from itertools import combinations
from math import factorial
import numpy as np
import scipy.linalg as sla
import scipy.sparse as sp
from pyscf import gto, scf, mcscf, ao2mo, symm

NORB, NEL, NSO = 6, 6, 12
BOND = 1.40

# ---------- molecule, orbitals and integrals ----------
mol = gto.M(atom=[["N", (0, 0, 0)], ["N", (0, 0, BOND)]], basis="6-31g",
            symmetry="D2h", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
labels = list(symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb,
                                  mf.mo_coeff))
wanted = {"Ag": 2, "B1u": 2, "B2u": 0, "B3u": 0, "B2g": 0, "B3g": 0}
chosen = sorted([i for i, x in enumerate(labels) if x == name][n]
                for name, n in wanted.items())
mc = mcscf.CASSCF(mf, NORB, NEL)
mc.conv_tol = 1e-9
mc.kernel(mc.sort_mo(chosen, mf.mo_coeff, base=0))
assert mc.converged
ncore = mc.ncore
nocc = ncore + NORB
mo = np.array(mc.mo_coeff)
hcore = np.asarray(mf.get_hcore())
dm_core = 2 * mo[:, :ncore] @ mo[:, :ncore].T
h_eff_ao = hcore + np.asarray(mf.get_veff(mol, dm_core))
e_core = mol.energy_nuc() + 0.5 * np.sum(dm_core * (hcore + h_eff_ao))
fock = hcore + np.asarray(mf.get_veff(mol, np.asarray(mc.make_rdm1())))
eps, rot = np.linalg.eigh(mo[:, nocc:].T @ fock @ mo[:, nocc:])
mo[:, nocc:] = mo[:, nocc:] @ rot
nmo = mo.shape[1]
h_mo = mo.T @ h_eff_ao @ mo
eri_mo = ao2mo.kernel(mol, mo, compact=False).reshape((nmo,) * 4)
act = slice(ncore, nocc)
h_act = h_mo[act, act]
eri_act = eri_mo[act, act, act, act]
h_va = h_mo[nocc:, act]
eri_va = eri_mo[nocc:, act, act, act]

# ---------- Fock-space operators, sector by sector ----------
basis = [list(combinations(range(NSO), k)) for k in range(NEL + 1)]
index = [{det: i for i, det in enumerate(b)} for b in basis]
ann = [None]
for k in range(1, NEL + 1):
    entries = [([], [], []) for _ in range(NSO)]
    for col, det in enumerate(basis[k]):
        for pos, p in enumerate(det):
            entries[p][0].append((-1.0) ** pos)
            entries[p][1].append(index[k - 1][det[:pos] + det[pos + 1:]])
            entries[p][2].append(col)
    ann.append([sp.csr_matrix((v, (r, c)),
                              shape=(len(basis[k - 1]), len(basis[k])))
                for v, r, c in entries])
exc = [None] + [[(ann[k][2 * b].T @ ann[k][2 * c]
                  + ann[k][2 * b + 1].T @ ann[k][2 * c + 1]).tocsr()
                 for b in range(NORB) for c in range(NORB)]
                for k in range(1, NEL + 1)]


def hamiltonian(k):
    """Active Hamiltonian in the k-electron sector (dense)."""
    n = len(basis[k])
    if k == 0:
        return np.zeros((1, 1))
    one = (h_act - 0.5 * np.einsum("abbd->ad", eri_act)).ravel()
    flat = sp.vstack([e.reshape((1, n * n)) for e in exc[k]]).tocsr()
    dressed = (sp.csr_matrix(eri_act.reshape(36, 36)) @ flat).tocsr()
    total = np.zeros((n, n))
    for i, e in enumerate(exc[k]):
        g = dressed[i].reshape((n, n)).tocsr()
        total += (one[i] * e + 0.5 * (e @ g)).toarray()
    return 0.5 * (total + total.T)


ham = [hamiltonian(k) for k in range(NEL + 1)]
e_val, e_vec = sla.eigh(ham[NEL], subset_by_index=[0, 0])
e0, psi = e_val[0], e_vec[:, 0]
assert abs(e0 + e_core - mc.e_tot) < 1e-6
ion_val, ion_vec = np.linalg.eigh(ham[NEL - 1])
ip = ion_val[0] - e0

# ---------- densities and cumulants ----------


def densities(state):
    """gamma_0 ... gamma_4 on ordered index sets."""
    vecs = [state[:, None]]
    for k in range(1, 5):
        cols = [ann[NEL - k + 1][s[-1]] @ vecs[-1][:, index[k - 1][s[:-1]]]
                for s in basis[k]]
        vecs.append(np.array(cols).T)
    return [v.T @ v for v in vecs]


def wedge(a, b, k, m):
    """Antisymmetrized product of a k-body and an m-body matrix."""
    parts = []
    for first in combinations(range(k + m), k):
        rest = [i for i in range(k + m) if i not in first]
        sign = (-1.0) ** (sum(first) - k * (k - 1) // 2)
        ia = [index[k][tuple(u[i] for i in first)] for u in basis[k + m]]
        ib = [index[m][tuple(u[i] for i in rest)] for u in basis[k + m]]
        parts.append((sign, np.array(ia), np.array(ib)))
    out = np.zeros((len(basis[k + m]),) * 2)
    for s1, a1, b1 in parts:
        for s2, a2, b2 in parts:
            out += s1 * s2 * a[np.ix_(a1, a2)] * b[np.ix_(b1, b2)]
    return out


def truncated(gam):
    """gamma3 without l3; gamma4 without l3,l4; gamma4 without l4; l3."""
    l1 = gam[1]
    l11 = wedge(l1, l1, 1, 1)
    l2 = gam[2] - l11 / 2
    l111 = wedge(l1, l11, 1, 2)
    l12 = wedge(l1, l2, 1, 2)
    g3 = l111 / 6 + l12
    l3 = gam[3] - g3
    g4_low = (wedge(l1, l111, 1, 3) / 24 + wedge(l1, l12, 1, 3) / 2
              + wedge(l2, l2, 2, 2) / 2)
    return g3, g4_low, g4_low + wedge(l1, l3, 1, 3), l3


# three independent electron pairs: lambda_4 may not connect different pairs
pairs = np.zeros(len(basis[NEL]))
angles = [0.5, 0.7, 0.3]
for pick in np.ndindex(2, 2, 2):
    det, amp = (), 1.0
    for g, choice in enumerate(pick):
        orb = 2 * g + choice
        det += (2 * orb, 2 * orb + 1)
        amp *= -np.sin(angles[g]) if choice else np.cos(angles[g])
    pairs[index[NEL][det]] = amp
gam_pairs = densities(pairs)
lam4_pairs = gam_pairs[4] - truncated(gam_pairs)[2]
within = [index[4][tuple(range(4 * g, 4 * g + 4))] for g in range(3)]
assert min(abs(lam4_pairs[i, i]) for i in within) > 1e-4
for i in within:
    lam4_pairs[i, i] = 0.0
assert np.max(np.abs(lam4_pairs)) < 1e-11

gam = densities(psi)
g3_approx, g4_low, g4_no4, lam3 = truncated(gam)
lam4 = gam[4] - g4_no4

# ---------- metric and Koopmans matrices from densities alone ----------
abc = [(a, b, c) for a in range(NORB) for b in range(NORB)
       for c in range(NORB)]
x_ops, x_flat = [None], [None]
for k in range(1, 5):
    ops = [(ann[k][2 * a] @ exc[k][NORB * b + c]).tocsr() for a, b, c in abc]
    size = ops[0].shape[0] * ops[0].shape[1]
    x_ops.append(ops)
    x_flat.append(sp.vstack([x.reshape((1, size)) for x in ops]).tocsr())


def contract(mat, k):
    """Sum over one common upper and lower index, k-body -> (k-1)-body."""
    return sum(a @ (a @ mat.T).T for a in ann[k])


def matrices_from_densities(g):
    nx = len(abc)
    s_mat, k_mat = np.zeros((nx, nx)), np.zeros((nx, nx))
    for n in range(1, 5):
        dens = np.zeros_like(g[n])
        for m in range(0, 5 - n):
            t = g[n + m]
            for level in range(n + m, n, -1):
                t = contract(t, level)
            dens += (-1.0) ** m / factorial(m) * t
        h_dens = ham[n] @ dens
        for v, x in enumerate(x_ops[n]):
            xd = x @ dens
            s_mat[:, v] += x_flat[n] @ xd.ravel()
            k_mat[:, v] += x_flat[n] @ (ham[n - 1] @ xd - x @ h_dens).ravel()
    return 0.5 * (s_mat + s_mat.T), 0.5 * (k_mat + k_mat.T)


phi = np.array([ann[NEL][2 * a] @ (exc[NEL][NORB * b + c] @ psi)
                for a, b, c in abc]).T
s_exact = phi.T @ phi
k_exact = phi.T @ (ham[NEL - 1] @ phi - e0 * phi)
s_den, k_den = matrices_from_densities(gam)
assert np.max(np.abs(s_den - s_exact)) < 1e-8
assert np.max(np.abs(k_den - k_exact)) < 1e-7
s_no4, k_no4 = matrices_from_densities(gam[:4] + [g4_no4])
assert np.max(np.abs(s_no4 - s_exact)) < 1e-8
s_no34, k_no34 = matrices_from_densities(gam[:3] + [g3_approx, g4_low])

# ---------- coupling to the virtual orbitals ----------
h_shift = h_va - np.einsum("rbba->ra", eri_va)
w = eri_va + np.einsum("ra,bc->rabc", h_shift, np.eye(NORB)) / NEL
w = w.reshape(len(eps), -1).T
removed = [ann[NEL][2 * a] @ psi for a in range(NORB)]
moved = np.array([[e @ v for e in exc[NEL - 1]] for v in removed])
y = (np.einsum("ra,ai->ir", h_va, np.array(removed))
     + np.einsum("rax,axi->ir", eri_va.reshape(len(eps), NORB, 36), moved))
assert np.max(np.abs(phi @ w - y)) < 1e-9
y_ion = ion_vec.T @ y
e_uncontracted = -2 * np.sum(y_ion ** 2 / (ion_val[:, None] - e0 + eps))

# ---------- orthonormal metric basis, large s first ----------
TAU = 1e-8


def metric_basis(s_mat, tau):
    s, u = np.linalg.eigh(s_mat)
    s, u = s[::-1], u[:, ::-1]
    keep = s > tau
    return s[keep], u[:, keep] / np.sqrt(s[keep])


def solve(k_orth, coup):
    """Lowest denominator, coupled negative denominators, class energy.

    The count takes each pair of eigenvector and virtual orbital with
    g2 > 1e-12.  It depends on this threshold and on how eigenvectors mix
    within degenerate pi pairs, so it is no well-defined number of intruders.
    """
    mu, z = np.linalg.eigh(k_orth)
    g2 = (z.T @ coup) ** 2
    den = mu[:, None] + eps
    negative = int(np.sum((den < 0) & (g2 > 1e-12)))
    return den.min(), negative, -2 * np.sum(g2 / den)


s_val, t_mat = metric_basis(s_exact, TAU)
nkeep = len(s_val)
coup = t_mat.T @ s_exact @ w
phi_t = phi @ t_mat
kt = phi_t.T @ (ham[NEL - 1] @ phi_t - e0 * phi_t)
kt = 0.5 * (kt + kt.T)
err = t_mat.T @ (k_no4 - k_den) @ t_mat
err = 0.5 * (err + err.T)
kt4 = kt + err
mu_min = np.linalg.eigvalsh(kt)[0]
assert mu_min > ip - 1e-5 and ip + eps[0] > 0

print(f"N-N distance: {BOND:.2f} angstrom")
print(f"CASSCF(6,6)/6-31G energy: {mc.e_tot:.6f} Eh")
print(f"virtual orbitals: {len(eps)}, lowest eps_r: {eps[0]:.5f} Eh")
print(f"lowest active ionization energy: {ip:.5f} Eh")
print(f"lowest exact Koopmans value: {mu_min:.5f} Eh")
occ = [gam[1][2 * a, 2 * a] + gam[1][2 * a + 1, 2 * a + 1]
       for a in range(NORB)]
print("active orbital occupations:", " ".join(f"{o:.4f}" for o in occ))
print(f"largest |lambda3|, |lambda4| element: {np.abs(lam3).max():.4f}, "
      f"{np.abs(lam4).max():.4f}")
print(f"perturber operators: {len(abc)}, directions with s > 1e-8: {nkeep}")
print(f"largest, smallest kept s: {s_val[0]:.3e}, {s_val[-1]:.3e}")
print(f"uncontracted class energy: {e_uncontracted:.6f} Eh")

print("s range | directions | max |dK_ii| (Eh) | max |dK_ii|/s (Eh)")
edges = [1e3, 1e-1, 1e-2, 1e-3, 1e-4, 1e-5, 1e-8]
shift = np.abs(np.diag(err))
for hi, lo in zip(edges[:-1], edges[1:]):
    sel = (s_val <= hi) & (s_val > lo)
    if sel.any():
        print(f"{lo:.0e} to {hi:.0e} | {sel.sum()} | "
              f"{(shift * s_val)[sel].max():.2e} | {shift[sel].max():.3f}")

print("cutoff | kept | lowest denominator exact, no lambda4 (Eh) |"
      " coupled negatives | energy exact, no lambda4 (Eh)")
previous_e, previous_den = 0.0, np.inf
for tau in [1e-1, 1e-2, 1e-3, 1e-4, 1e-6, 1e-8]:
    n = int(np.sum(s_val > tau))
    d_ex, neg_ex, e_ex = solve(kt[:n, :n], coup[:n])
    d_ap, neg_ap, e_ap = solve(kt4[:n, :n], coup[:n])
    assert neg_ex == 0 and e_uncontracted - 1e-7 < e_ex < previous_e + 1e-9
    assert d_ap < previous_den + 1e-7
    previous_e, previous_den = e_ex, d_ap
    print(f"{tau:.0e} | {n} | {d_ex:.4f}, {d_ap:.4f} | {neg_ap} | "
          f"{e_ex:.6f}, {e_ap:.6f}")
assert previous_den < 0          # false intruder with the exact metric

# ---------- what causes the loss of definiteness ----------
mu4, z4 = np.linalg.eigh(kt4)
small_half = np.sum(z4[nkeep // 2:, 0] ** 2)
mean_s = np.exp(np.sum(z4[:, 0] ** 2 * np.log(s_val)))
assert small_half > 0.5
print(f"lowest vector: weight in smaller-s half {small_half:.4f}, "
      f"geometric mean s {mean_s:.2e}")
half = nkeep // 2
only_large, only_small = kt.copy(), kt.copy()
only_large[:half, :half] += err[:half, :half]
only_small[half:, half:] += err[half:, half:]
d_large = np.linalg.eigvalsh(only_large)[0] + eps[0]
d_small = np.linalg.eigvalsh(only_small)[0] + eps[0]
assert d_small < d_large
print(f"s at the division into halves: {s_val[half]:.2e}")
print(f"lowest denominator, error only in larger-s half: {d_large:.4f} Eh")
print(f"lowest denominator, error only in smaller-s half: {d_small:.4f} Eh")
safe = 0
while (safe < nkeep and
       np.linalg.eigvalsh(kt4[:safe + 1, :safe + 1])[0] + eps[0] > 0):
    safe += 1
assert 0 < safe < nkeep
print(f"definite with the {safe} largest-s directions; "
      f"next s: {s_val[safe]:.3e}")

# ---------- gradual removal of lambda4 ----------
low = np.linalg.cholesky(kt + eps[0] * np.eye(nkeep))
half_way = sla.solve_triangular(low, err, lower=True)
scaled = sla.solve_triangular(low, half_way.T, lower=True)
x_c = -1 / np.linalg.eigvalsh(0.5 * (scaled + scaled.T))[0]
below = np.linalg.eigvalsh(kt + 0.99 * x_c * err)[0] + eps[0]
above = np.linalg.eigvalsh(kt + 1.01 * x_c * err)[0] + eps[0]
assert 0 < x_c < 1 and below > 0 > above
print(f"removed fraction of lambda4 at first zero denominator: {x_c:.3e}")
print("removed fraction | lowest denominator (Eh) | coupled negatives |"
      " energy (Eh)")
for x in [0.0, 0.5 * x_c, 2 * x_c, 0.1, 0.5, 1.0]:
    d, neg, e = solve(kt + x * err, coup)
    print(f"{x:.3e} | {d:.4f} | {neg} | {e:.6f}")

# ---------- lambda3 and lambda4 both dropped ----------
s34 = np.linalg.eigvalsh(s_no34)
assert s34[0] < -1e-6
print(f"no lambda3, lambda4: lowest metric eigenvalue {s34[0]:.4e}, "
      f"number below -1e-8: {np.sum(s34 < -1e-8)}")
print("cutoff | kept | lowest denominator (Eh) | coupled negatives |"
      " energy (Eh)")
for tau in [1e-1, 1e-2, 1e-4, 1e-8]:
    s_b, t_b = metric_basis(s_no34, tau)
    d, neg, e = solve(t_b.T @ k_no34 @ t_b, t_b.T @ s_no34 @ w)
    print(f"{tau:.0e} | {len(s_b)} | {d:.4f} | {neg} | {e:.6f}")

print("finished without a failed check")
```

Output:

```
N-N distance: 1.40 angstrom
CASSCF(6,6)/6-31G energy: -108.929735 Eh
virtual orbitals: 8, lowest eps_r: 0.77807 Eh
lowest active ionization energy: 0.56807 Eh
lowest exact Koopmans value: 0.56807 Eh
active orbital occupations: 1.9457 1.8482 1.8482 0.1518 0.1518 0.0542
largest |lambda3|, |lambda4| element: 0.0373, 0.0147
perturber operators: 216, directions with s > 1e-8: 202
largest, smallest kept s: 1.350e+01, 1.002e-06
uncontracted class energy: -0.008153 Eh
s range | directions | max |dK_ii| (Eh) | max |dK_ii|/s (Eh)
1e-01 to 1e+03 | 43 | 1.15e-02 | 0.049
1e-02 to 1e-01 | 32 | 3.42e-03 | 0.079
1e-03 to 1e-02 | 50 | 1.40e-02 | 6.395
1e-04 to 1e-03 | 43 | 1.14e-02 | 89.215
1e-05 to 1e-04 | 25 | 9.38e-03 | 388.685
1e-08 to 1e-05 | 9 | 9.83e-03 | 2835.795
cutoff | kept | lowest denominator exact, no lambda4 (Eh) | coupled negatives | energy exact, no lambda4 (Eh)
1e-01 | 43 | 1.3472, 1.3498 | 0 | -0.007531, -0.007543
1e-02 | 75 | 1.3470, 1.3495 | 0 | -0.007902, -0.007954
1e-03 | 125 | 1.3462, -0.2058 | 0 | -0.008092, -0.008128
1e-04 | 168 | 1.3462, -97.0032 | 22 | -0.008145, -0.010043
1e-06 | 202 | 1.3461, -6198.8073 | 42 | -0.008153, -0.008633
1e-08 | 202 | 1.3461, -6198.8073 | 42 | -0.008153, -0.008633
lowest vector: weight in smaller-s half 1.0000, geometric mean s 2.41e-06
s at the division into halves: 2.43e-03
lowest denominator, error only in larger-s half: 1.3488 Eh
lowest denominator, error only in smaller-s half: -6198.7530 Eh
definite with the 119 largest-s directions; next s: 1.181e-03
removed fraction of lambda4 at first zero denominator: 4.195e-04
removed fraction | lowest denominator (Eh) | coupled negatives | energy (Eh)
0.000e+00 | 1.3461 | 0 | -0.008153
2.098e-04 | 1.2824 | 0 | -0.008152
8.390e-04 | -2.5925 | 4 | -0.008151
1.000e-01 | -617.5225 | 20 | -0.008123
5.000e-01 | -3098.0935 | 42 | -0.008027
1.000e+00 | -6198.8073 | 42 | -0.008633
no lambda3, lambda4: lowest metric eigenvalue -1.7775e-01, number below -1e-8: 60
cutoff | kept | lowest denominator (Eh) | coupled negatives | energy (Eh)
1e-01 | 48 | 0.2301 | 0 | -0.004970
1e-02 | 100 | -1.8677 | 6 | -0.007017
1e-04 | 156 | -5.7748 | 26 | -0.008235
1e-08 | 156 | -5.7748 | 26 | -0.008235
finished without a failed check
```
